# Axial depolarization factor of a uniformly polarized prolate spheroid

## Result

A prolate spheroid has semi-axes $a,a,c$ with $c>a$. It stands in vacuum and carries a uniform polarization $P$ along its long axis, the $z$ axis. The field inside is uniform and opposes $P$:

$$E_z=-\frac{N P}{\varepsilon_0},\qquad N=\frac{1-e^2}{e^2}\left[\frac{\operatorname{artanh}e}{e}-1\right],\qquad e=\sqrt{1-\frac1{m^2}},\quad m=\frac ca .$$

The axial depolarization factor $N$ depends on the shape alone. It is $1/3$ for a sphere, falls to zero for a long needle, and is about $0.174$ at aspect ratio $m=2$.

SI units are used. $P$ is the total polarization, including any part that the field itself induces. The material's response therefore does not appear in $N$; it enters later, as a separate relation between $P$ and $E$.

## Simple case: the sphere

Give a sphere a uniform charge density $\rho$. Gauss's law on a concentric sphere of radius $r$ inside it reads $4\pi r^2E=\rho\,(4\pi r^3/3)/\varepsilon_0$, so

$$\mathbf E(\mathbf r)=\frac{\rho\,\mathbf r}{3\varepsilon_0}.$$

Now superpose two such spheres, one of density $+\rho$ shifted by $+\boldsymbol\delta/2$ and one of density $-\rho$ shifted by $-\boldsymbol\delta/2$. Where they overlap, the charges cancel but the fields do not:

$$\mathbf E=\frac{\rho}{3\varepsilon_0}\left[\left(\mathbf r-\frac{\boldsymbol\delta}2\right)-\left(\mathbf r+\frac{\boldsymbol\delta}2\right)\right]=-\frac{\rho\boldsymbol\delta}{3\varepsilon_0}.$$

The dipole moment per volume is $\mathbf P=\rho\boldsymbol\delta$. Let $\delta\to0$ at fixed $\mathbf P$. The overlap becomes the whole sphere, and $\mathbf E=-\mathbf P/3\varepsilon_0$, so $N=1/3$.

The uncompensated charge sits in a surface layer of thickness $\boldsymbol\delta\cdot\mathbf n$, where $\mathbf n$ is the outward normal. Its surface density is $\rho\,\boldsymbol\delta\cdot\mathbf n=\mathbf P\cdot\mathbf n$: positive at the end to which $P$ points, negative at the other. The field runs from the positive end to the negative one, against $P$.

The argument needs one property of the charged body: its inner field must be linear in position. For the spheroid this has to be proved, since Gauss's law with symmetry no longer suffices.

## Generalization: the charged spheroid

Take a point $\mathbf r=(x,y,z)$ inside a spheroid of uniform charge density $\rho$, and look along the unit vector $\mathbf u$. Charge at $\mathbf r+s\mathbf u$ produces at $\mathbf r$ a field directed along $-\mathbf u$. The volume element is $s^2\,ds\,d\Omega$, and its $s^2$ cancels the $1/s^2$ of Coulomb's law. If the surface lies at distance $R(\mathbf u)$, then

$$\mathbf E(\mathbf r)=-\frac{\rho}{4\pi\varepsilon_0}\int d\Omega\,\mathbf u\int_0^{R}ds=-\frac{\rho}{4\pi\varepsilon_0}\int \mathbf u\,R(\mathbf u)\,d\Omega .$$

The distance $R$ follows from putting $\mathbf r+R\mathbf u$ into the surface equation $(x^2+y^2)/a^2+z^2/c^2=1$. This gives $AR^2+2BR+C=0$ with

$$A=\frac{u_x^2+u_y^2}{a^2}+\frac{u_z^2}{c^2},\quad B=\frac{xu_x+yu_y}{a^2}+\frac{zu_z}{c^2},\quad C=\frac{x^2+y^2}{a^2}+\frac{z^2}{c^2}-1 .$$

For an inner point $C<0$, while $A>0$. The roots then have opposite signs, and the distance is the positive one:

$$R=\frac{-B+\sqrt{B^2-AC}}{A}.$$

Reverse the direction, $\mathbf u\to-\mathbf u$. $A$ and $C$ stay the same and $B$ changes sign, so the square-root term is even. Multiplied by the odd vector $\mathbf u$, it integrates to zero. What remains is

$$\mathbf E(\mathbf r)=\frac{\rho}{4\pi\varepsilon_0}\int\mathbf u\,\frac BA\,d\Omega .$$

This is linear in $x,y,z$, because $B$ is linear in them and $A$ does not contain them. In the $z$ component, the terms with $u_zu_x$ and $u_zu_y$ vanish, since each changes sign under $u_x\to-u_x$ or $u_y\to-u_y$ while $A$ does not. Hence

$$E_z=\frac{\rho N z}{\varepsilon_0},\qquad N=\frac1{4\pi}\int\frac{u_z^2/c^2}{A}\,d\Omega .$$

In the same way $E_x=\rho N_xx/\varepsilon_0$ and $E_y=\rho N_yy/\varepsilon_0$, with $u_x^2/a^2$ or $u_y^2/a^2$ in the numerator. The three numerators add up to $A$, so

$$N_x+N_y+N=1,\qquad N_x=N_y=\frac{1-N}2 ,$$

where the second relation uses the symmetry about the $z$ axis.

**Limit.** For $a=c$ the three factors are equal, so each is $1/3$, as found from Gauss's law.

The two-body argument now carries over. Shift the charged spheroids along $z$ by $\pm\delta/2$ and add their fields:

$$E_z=\frac{\rho N}{\varepsilon_0}\left[\left(z-\frac\delta2\right)-\left(z+\frac\delta2\right)\right]=-\frac{NP}{\varepsilon_0}.$$

The position has dropped out, and the transverse components cancel, so the field is uniform.

**Test.** The Coulomb field of the surface charge $\mathbf P\cdot\mathbf n$ was integrated numerically for $m=1,2,5$ at the centre and at the points $(0.3a,0.2a,0.4c)$ and $(-0.5a,0.1a,-0.3c)$. The largest departure of any field component from $(0,0,-N)$, in units of $P/\varepsilon_0$, was $2.1\times10^{-12}$. For the charged body, the departure from the linear law was at most $4.7\times10^{-13}$ in units of $\rho a/\varepsilon_0$. The values of $N$ in this comparison came from the closed form derived next.

## The integral in closed form

Write $\mu=u_z$, so that $u_x^2+u_y^2=1-\mu^2$. The integrand does not depend on the azimuth and is even in $\mu$, so $\frac1{4\pi}\int d\Omega$ becomes $\int_0^1d\mu$. Multiplying numerator and denominator by $c^2$ gives

$$N=\int_0^1\frac{\mu^2\,d\mu}{\mu^2+m^2(1-\mu^2)} .$$

The denominator is $m^2-(m^2-1)\mu^2$. From the definition of $e$, $m^2-1=m^2e^2$ and $1/m^2=1-e^2$. Therefore

$$N=(1-e^2)\int_0^1\frac{\mu^2}{1-e^2\mu^2}\,d\mu .$$

Split the integrand by adding and subtracting one in the numerator:

$$\frac{\mu^2}{1-e^2\mu^2}=\frac1{e^2}\,\frac{1-(1-e^2\mu^2)}{1-e^2\mu^2}=\frac1{e^2}\left[\frac1{1-e^2\mu^2}-1\right].$$

With $v=e\mu$, the first term integrates to $\frac1e\int_0^e\frac{dv}{1-v^2}=\frac{\operatorname{artanh}e}{e}$, and the second gives $-1$. Thus

$$N=\frac{1-e^2}{e^2}\left[\frac{\operatorname{artanh}e}{e}-1\right].$$

**Sphere limit.** The closed form is $0/0$ at $e=0$, so use the integral. Expanding $1/(1-e^2\mu^2)=1+e^2\mu^2+\dots$ gives

$$N=(1-e^2)\left(\frac13+\frac{e^2}5+\dots\right)=\frac13-\frac{2e^2}{15}+O(e^4).$$

For $m=1+t$ with small $t$, $e^2=1-(1+t)^{-2}=2t+O(t^2)$, and so

$$N=\frac13-\frac{4}{15}(m-1)+O\big((m-1)^2\big).$$

At $m=1.01$ this gives $0.330667$, against $0.330684$ from the full formula.

**Needle limit.** The inverse hyperbolic tangent can be rewritten as

$$\operatorname{artanh}e=\frac12\ln\frac{1+e}{1-e}=\frac12\ln\frac{(1+e)^2}{1-e^2}=\ln[m(1+e)] .$$

As $m\to\infty$, $e\to1$, the logarithm tends to $\ln2m$, and the prefactor tends to $1/m^2$:

$$N\simeq\frac{\ln 2m-1}{m^2}\to0 .$$

At $m=10$ this gives $0.019957$, which is 1.6 % below the full value $0.020286$. At $m=100$ both are $0.000430$ to the digits shown.

The logarithm has a simple origin. The surface charge between $z$ and $z+dz$ equals $P$ times the change in cross-section $\pi a^2(1-z^2/c^2)$, which is $2\pi Pa^2z\,dz/c^2$ in magnitude. Seen from the centre of a needle, charge at $z\gg a$ lies nearly on the axis, and both halves push the field the same way. Their sum is

$$2\int\frac{1}{4\pi\varepsilon_0z^2}\,\frac{2\pi Pa^2z}{c^2}\,dz=\frac{P}{\varepsilon_0m^2}\int\frac{dz}{z}.$$

The integral runs from about $a$ to $c$ and gives $\ln m$ plus a constant that this estimate does not fix. The field is weak because little charge faces the centre from nearby.

**Flat limit.** The derivation of the integral for $N$ did not use $c>a$. Letting $m\to0$ makes the integrand tend to one, so $N\to1$. This is a plate polarized across its thickness, the geometry of a film capacitor.

## Aspect ratio two

For $m=2$, $e^2=1-\frac14=\frac34$ and $e=\sqrt3/2=0.86603$. The prefactor is $\frac14/\frac34=\frac13$. The logarithmic form gives $\operatorname{artanh}e=\ln[2(1+\sqrt3/2)]=\ln(2+\sqrt3)$. Hence

$$N=\frac13\left[\frac{2}{\sqrt3}\ln(2+\sqrt3)-1\right]=0.173564\approx0.174 .$$

The Coulomb surface integral gives the same six digits. The sum rule gives the transverse factor $(1-0.173564)/2=0.413218$. Stretching the sphere to twice its width at fixed polarization thus roughly halves the axial field.

## The field just outside the tip

Across the surface, the normal field jumps by the surface charge divided by $\varepsilon_0$. At the tip $\mathbf n$ points along $z$ and the charge density is $P$, so

$$E_{\rm out}=E_{\rm in}+\frac P{\varepsilon_0}=(1-N)\frac P{\varepsilon_0}.$$

For $m=2$ the coefficient is $0.8264$. The outer field points along $P$ and is nearly five times the inner one in magnitude. A Coulomb integral evaluated at height $h=2\times10^{-4}a$ above the tip gave $0.8256$.

The small deficit is the decay of the field over that height. Near the tip, $n_x\simeq xc/a^2$, and the field just outside has the transverse component $E_x=Pn_zn_x/\varepsilon_0\simeq Pxc/(\varepsilon_0a^2)$; likewise for $y$. Since $\nabla\cdot\mathbf E=0$ outside, $\partial_zE_z=-2Pc/(\varepsilon_0a^2)$. With $c=2a$, the change over $h$ is $-4(h/a)P/\varepsilon_0=-0.0008\,P/\varepsilon_0$, which accounts for the difference.

## Adding screening and dielectric response

Suppose free charge collects on the surface with density $-P_f\,n_z$. It has the form of a polarization charge with $P$ replaced by $-P_f$, so superposition gives

$$E=-\frac{N(P-P_f)}{\varepsilon_0}.$$

Let the crystal respond linearly about its spontaneous polarization $P_s$, so that $P=P_s+\varepsilon_0\chi E$, with $\chi$ the axial susceptibility. Hold $P_f$ fixed. Then

$$E=-\frac{N(P_s-P_f)}{\varepsilon_0}-N\chi E\quad\Longrightarrow\quad E=-\frac{N(P_s-P_f)}{\varepsilon_0(1+N\chi)} .$$

If the crystal's polar axis lies along $z$, its susceptibility tensor is diagonal in the spheroid's axes. The transverse field is zero, so the transverse susceptibility does not enter.

**Limits.** For $\chi=0$ the rigid result returns. For $N=1$ the denominator is $\varepsilon_0(1+\chi)$, the permittivity of the film, as for a plate. For $N\chi\gg1$ the field tends to $-(P_s-P_f)/(\varepsilon_0\chi)$, and the shape drops out at leading order.

## Worked example: a BaTiO3 particle

The particle is 50 nm wide and 100 nm long. Rough typical values for barium titanate at room temperature are $P_s=26$ uC/cm², relative permittivity 100 along the polar axis and 3000 across it, and a band gap of 3.2 eV.

**No screening.** A sphere with this polarization, held fixed, would have an inner field of $P_s/3\varepsilon_0=97.9$ MV/cm. For the spheroid,

$$|E|=3N\times97.9\ \text{MV/cm}=3\times0.173564\times97.9\ \text{MV/cm}=51.0\ \text{MV/cm}.$$

Over 100 nm this is 510 V. A thin-film breakdown field is roughly 1 MV/cm, so this state cannot persist. Linear response does not rescue the description. With $\chi=99$, $1+N\chi=18.18$, and the predicted loss of polarization is $N\chi/(1+N\chi)=94.5$ %. A linear expansion about $P_s$ has no validity for so large a change. The sound conclusion is that a uniformly polarized particle of this kind needs screening; what an unscreened one does instead, such as splitting into domains or losing its polarization, lies outside this model.

**Screening of 98 %.** Let frozen surface charge compensate 98 % of $P_s$, a chosen value. At fixed polarization the field is $0.02\times51.0=1.02$ MV/cm. After the crystal relaxes,

$$|E|=\frac{1.019\ \text{MV/cm}}{18.18}=0.0561\ \text{MV/cm}.$$

The voltage between the tips is 0.561 V, and the polarization drops by 1.89 %, small enough for linear response to be reasonable. Because $N\chi\gg1$, this field is nearly inversely proportional to the axial permittivity, which is only roughly known and depends on clamping: a value of 60 gives 0.091 MV/cm and a value of 170 gives 0.034 MV/cm. Just outside the tip the field is $|E|(1-N)/N=0.267$ MV/cm.

**What is left out.** Each effect below is sized separately, with dielectric relaxation included.

- *Temperature.* With a rough pyroelectric loss of 0.02 uC/cm² per kelvin, heating by 10 K lowers $P_s$ by 0.2 uC/cm². The uncompensated part was 0.52 uC/cm². If the screening charge stays frozen, the field falls by 0.0216 MV/cm, or 38 %; equal cooling raises it by as much in this linear estimate. The share is proportional to the rough coefficient: 0.035 uC/cm² per kelvin would make it about two thirds.
- *Position of the screening charge.* Take enough charge for full compensation and spread it in proportion to $n_z$ on a spheroid whose semi-axes are 0.1 nm longer. This still leaves 0.0163 MV/cm, or 29 % of the example's field. It opposes $P$ and so adds to that field. If each charge instead moves straight outward by 0.1 nm, the leftover field is no longer uniform and is larger near the tips.
- *Discrete charge.* Full screening of one end takes $P_s\pi a^2$ divided by the elementary charge, 3186 electrons; about 64 are missing. One more electron at this end, with an equal positive charge added at the other end and both spread as the model assumes, changes the field by 0.00088 MV/cm. The stronger local field of a point charge is not included.
- *Mobile carriers.* A donor density of $10^{17}$ cm⁻³ gives about 13 electrons in the particle, a fifth of the missing number. If they gather at the positive end, while the donors they leave behind stay spread evenly through the volume, the field at the centre falls by roughly a tenth.
- *Misalignment.* If the polar axis is tilted by 5 degrees and the frozen charge follows it, the axial field becomes 0.0559 MV/cm and a transverse field of 0.0049 MV/cm appears.
- *Interband tunnelling.* The field would need 571 nm to supply the 3.2 eV gap, longer than the particle. Within this uniform-field picture, the bands at the two ends do not overlap.

The field is 0.056 of the rough breakdown scale and 0.56 of a rough thin-film coercive field of 0.1 MV/cm. The latter ratio does not prove stability: good bulk crystals switch at far lower fields, and domain formation depends on energies not computed here. For the chosen 98 % screening, the first two items leave the example's field good to its order of magnitude rather than to three digits. The choice itself matters more: in the idealized model the field is proportional to the unscreened share, so 99.8 % screening would give a tenth of it, 0.0056 MV/cm. At that level the first two items are larger than the field itself: the 0.1 nm offset would dominate, and heating by 10 K would reverse the sign.

## Beside a ferroelectric memory capacitor

Ferroelectric hafnia films have polarizations of the same order as this example, but roughly a third of its axial permittivity or less, and coercive fields of roughly 1 MV/cm. The example's field values therefore do not transfer to them, while $N$ does for an isolated grain of the same shape. In a real film the assumption of vacuum outside fails: a grain touches other grains and often the electrodes.

The effect of a surrounding dielectric can be estimated for a grain far from any electrode. Let the medium be isotropic, with relative permittivity $\varepsilon_m$, and let $\varepsilon=1+\chi$ be the grain's axial value. Relative to the medium, the grain has the excess polarization $P^*=P_s-P_f+\varepsilon_0(\varepsilon-\varepsilon_m)E$, and the medium divides its field by $\varepsilon_m$, so $E=-NP^*/(\varepsilon_0\varepsilon_m)$. Solving for $E$,

$$E=-\frac{N(P_s-P_f)}{\varepsilon_0[\varepsilon_m+N(\varepsilon-\varepsilon_m)]} .$$

For $\varepsilon_m=1$ this is the earlier result. For $\varepsilon_m=\varepsilon=100$, with the example's other values held fixed, the divisor rises from 18.18 to 100, and the field falls from 0.056 to about 0.010 MV/cm. A grain that reaches an electrode needs a separate boundary-value calculation, because image charge then changes the field and in general makes it non-uniform. The numerical output below lists the values of the worked example.

## Table of computed values

```
SHAPE FACTOR (no unit)
largest error, uniform inner field: 2.1e-12
largest error, charged-body field: 4.7e-13
eccentricity at aspect ratio 2: 0.86603
N at aspect ratio 2, closed form: 0.173564
N at aspect ratio 2, Coulomb integral: 0.173564
transverse factor at aspect ratio 2: 0.413218
N at aspect ratio 1: 0.333333
N at aspect ratio 1.01: 0.330684
N at aspect ratio 5: 0.055821
N at aspect ratio 10: 0.020286
N at aspect ratio 100: 0.000430
near-sphere formula at 1.01: 0.330667
needle formula at 10: 0.019957
needle formula at 100: 0.000430
outside tip field * eps0/P, integral: 0.8256
outside tip field * eps0/P, 1 - N: 0.8264
EXAMPLE INPUTS (BaTiO3, rough values)
width and length: 50 and 100 nm
spontaneous polarization: 26 uC/cm2
relative permittivity along, across: 100, 3000
band gap: 3.2 eV
coercive field, thin-film scale: 0.1 MV/cm
breakdown field, thin-film scale: 1.0 MV/cm
pyroelectric loss: 0.02 uC/cm2 per K
donor density: 1e+17 per cm3
screened share of polarization charge: 98 %
EXAMPLE RESULTS (field magnitudes)
bare field, fixed polarization: 51.0 MV/cm
same for a sphere: 97.9 MV/cm
bare tip-to-tip voltage: 510 V
bare case, linear loss of polarization: 94.5 %
98 % screened, fixed polarization: 1.019 MV/cm
relaxation divisor 1 + N chi: 18.18
98 % screened, relaxed: 0.0561 MV/cm
relaxed tip-to-tip voltage: 0.561 V
relaxed loss of polarization: 1.89 %
relaxed field just outside tip: 0.267 MV/cm
NEGLECTED EFFECTS (relaxed fields)
electrons for full screening of one end: 3186
electrons missing at 98 %: 63.7
field per single electron: 0.00088 MV/cm
screening charge 0.1 nm outside: 0.0163 MV/cm
heating by 10 K, frozen charge: 0.0216 MV/cm
crystal tilt 5 deg, axial: 0.0559 MV/cm
crystal tilt 5 deg, across: 0.0049 MV/cm
mobile donor electrons in particle: 13.1
length for interband tunnelling: 571 nm
relaxed field / coercive field: 0.56
relaxed field / breakdown field: 0.056
```
